# Why quartic maximum entropy fails for symmetric range profiles with high kurtosis: test program

```python
"""Result under test: a normalisable exp(-quartic) on the whole line with
zero skewness has kurtosis K <= 3, so four-moment maximum entropy fails for
a symmetric implanted profile with K > 3.
Symbols: y = (depth - mean)/sigma, except in the even-quartic and
nonzero-skewness tests, where y is not standardised and its mean and variance
are computed; K = fourth central moment / variance^2;
a1..a4 = coefficients in density = exp(-a0-a1*y-a2*y^2-a3*y^3-a4*y^4);
L = position of a wall or remote bump; s = skewness.
Lengths are in the units of y unless a name ends in _nm."""
import numpy as np
from scipy.optimize import root, minimize_scalar
from scipy.special import xlogy, ndtr

range_nm, sigma_nm, dose_cm2, K = 120.0, 45.0, 1e14, 3.6
diffusion_nm = 20.0
conc_unit = dose_cm2 / (sigma_nm * 1e-7)
nodes, weights = np.polynomial.legendre.leggauss(800)


def interval(lo, hi):
    half = (hi - lo) / 2
    return lo + half * (nodes + 1), half * weights


def normalised(exponent, w):
    raw = np.exp(-(exponent - exponent.min()))
    return raw / np.sum(w * raw)


def shape(y, w, p):
    mean = np.sum(w * p * y)
    z = y - mean
    var = np.sum(w * p * z**2)
    return (mean, var, np.sum(w * p * z**3) / var**1.5,
            np.sum(w * p * z**4) / var**2)


def solve(fun, start):
    result = root(fun, start, tol=1e-11)
    assert np.max(np.abs(fun(result.x))) < 1e-7, result.message
    return result.x


print(f"mean depth = {range_nm:.0f} nm, sigma = {sigma_nm:.0f} nm")
print(f"dose = {dose_cm2:.1e} cm^-2, target kurtosis = {K:.2f}")
print(f"Gaussian peak = {conc_unit/np.sqrt(2*np.pi):.3e} cm^-3")

# A positive two-Gaussian profile proves that the target moments are possible.
d = np.sqrt((K / 3 - 1) / 4)
v1, v2 = 1 - d, 1 + 4 * d
y, w = interval(-18, 18)
mixture = (0.8 * np.exp(-y**2 / (2*v1)) / np.sqrt(2*np.pi*v1)
           + 0.2 * np.exp(-y**2 / (2*v2)) / np.sqrt(2*np.pi*v2))
mix_shape = shape(y, w, mixture)
assert np.allclose(mix_shape, (0, 1, 0, K), atol=1e-8)
h_gauss = 0.5 * np.log(2 * np.pi * np.e)
h_mix = -np.sum(w * xlogy(mixture, mixture))
assert h_mix < h_gauss
print(f"mixture: narrow sigma = {sigma_nm*np.sqrt(v1):.2f} nm (weight 0.8)")
print(f"mixture: broad sigma = {sigma_nm*np.sqrt(v2):.2f} nm (weight 0.2)")
print(f"mixture kurtosis by quadrature = {mix_shape[3]:.5f}")
print(f"entropy in y: Gaussian {h_gauss:.5f}, mixture {h_mix:.5f} nat")

# Even quartics, including double wells: kurtosis and relative-entropy identity.
y, w = interval(-6, 6)
for a2 in (-6.0, -2.0, 0.0, 2.0, 8.0, 20.0):
    p = normalised(a2 * y**2 + y**4, w)
    _, var, _, kurt = shape(y, w, p)
    log_p = -(a2 * y**2 + y**4)
    log_g = -y**2 / (2 * var)
    g = np.exp(log_g) / np.sqrt(2 * np.pi * var)
    # The Gaussian may be wider than this interval, so use a wider one for J.
    yy, ww = interval(-12, 12)
    pp = normalised(a2 * yy**2 + yy**4, ww)
    gg = np.exp(-yy**2 / (2*var)) / np.sqrt(2*np.pi*var)
    # Additive constants in the logarithms cancel because both masses are one.
    J = np.sum(ww * (pp-gg) * (-a2*yy**2 - yy**4 + yy**2/(2*var)))
    assert kurt < 3 and J > 0
    assert np.isclose(J, var**2 * (3-kurt), rtol=1e-5, atol=1e-8)
    print(f"even quartic a2={a2:5.1f}, a4=1: K={kurt:.5f}, J={J:.5f}")

# Dual function near the edge a4=0, minimised over the quadratic coefficient.
y, w = interval(-12, 12)


def dual_min(a4):
    def dual(a2):
        return np.log(np.sum(w*np.exp(-a2*y**2-a4*y**4))) + a2 + a4*K
    return minimize_scalar(dual, bounds=(0.3, 0.7), method="bounded",
                           options={"xatol": 1e-9}).fun


assert abs(dual_min(0.0) - h_gauss) < 1e-9
slope = (dual_min(1e-4) - dual_min(0.0)) / 1e-4
assert abs(slope - (K-3)) < 5e-3
print(f"dual slope at Gaussian edge = {slope:.4f} (finite difference)")

# Exact-moment trial densities whose far bumps recede.
gaps = []
for L in (10.0, 30.0, 100.0):
    q = (L**2 - np.sqrt(L**4 - 12*(K-3))) / 6
    e, v = q / L**2, 1-q
    y = np.linspace(-L-14, L+14, 20001)
    w = np.full(y.size, y[1]-y[0])
    p = ((1-e)*np.exp(-y**2/(2*v)) + e/2*np.exp(-(y-L)**2/(2*v))
         + e/2*np.exp(-(y+L)**2/(2*v))) / np.sqrt(2*np.pi*v)
    assert np.allclose(shape(y, w, p), (0, 1, 0, K), atol=1e-6)
    gap = h_gauss + np.sum(w*xlogy(p, p))
    assert gap > 0
    gaps.append(gap)
    print(f"far bumps L={L:.0f} sigma: weight={e:.3e}, deficit={gap:.3e} nat")
assert gaps[0] > gaps[1] > gaps[2]
assert abs(gaps[-1]*100**2/((K-3)/2) - 1) < 0.02

# Maximum entropy on finite windows symmetric about the mean. Each left wall lies
# above the wafer surface, so the wall concentrations illustrate the symmetric
# problem and are not predictions for a window that starts at the surface.
wall_errors = []
for L in (10.0, 20.0, 40.0):
    y, w = interval(0, L)
    w = 2*w

    def window_density(u):
        a4 = (u[1]-u[0]*L**2) / L**4
        return normalised(u[0]*y**2+a4*y**4, w), a4

    def window_error(u):
        p, _ = window_density(u)
        return [np.sum(w*p*y**2)-1, np.sum(w*p*y**4)-K]

    u = solve(window_error, [0.5, np.log(2*L**3/((K-3)*np.sqrt(2*np.pi)))])
    p, a4 = window_density(u)
    wall_mass = np.sum((w*p)[y > 0.75*L])
    wall_errors.append(abs(wall_mass*L**4-(K-3)))
    wall_conc = np.exp(-u[1]) / np.sum(w*np.exp(-u[0]*y**2-a4*y**4))
    assert a4 < 0
    print(f"window +-{L*sigma_nm:.0f} nm: a4={a4:.3e}, "
          f"wall mass*L^4={wall_mass*L**4:.4f}")
    print(f"  wall concentration = {wall_conc*conc_unit:.3e} cm^-3")
assert wall_errors[0] > wall_errors[1] > wall_errors[2]
assert wall_errors[-1] < 0.03*(K-3)

# Nonzero skewness: normalisable double-well solutions on the whole line.
for s in (0.2, 0.1, 0.05):
    def skew_density(u):
        L = np.exp(u[0])
        y = np.linspace(-12, L+12, 8001)
        w = np.full(y.size, y[1]-y[0])
        t = y/L
        exponent = y**2*(1-t)**2/2 + u[1]*(4*t**3-3*t**4)
        return y, w, normalised(exponent, w), exponent

    def skew_error(u):
        y, w, p, _ = skew_density(u)
        found = shape(y, w, p)
        return [(found[2]-s)/s, found[3]-K]

    L0 = (K+3)/s
    u = solve(skew_error, [np.log(L0), np.log(L0**4/(K-3))])
    y, w, p, exponent = skew_density(u)
    L = np.exp(u[0])
    leading = 1/(2*L**2)-3*u[1]/L**4
    mean, var, _, _ = shape(y, w, p)
    distance = (L-mean)/np.sqrt(var)
    bump = np.exp(-u[1])/np.sum(w*np.exp(-exponent))*np.sqrt(var)
    ratio = distance*s/(K+3)
    assert leading > 0 and abs(ratio-1) < 0.1
    print(f"skewness {s:.2f}: bump {distance*sigma_nm:.0f} nm past mean, "
          f"ratio to (K+3)/s law={ratio:.4f}")
    print(f"  bump concentration = {bump*conc_unit:.3e} cm^-3")
assert abs(ratio-1) < 0.01

# Surface at zero depth, zero skewness: cubic reference and a quartic with the
# same mean, variance and skewness.
surface = -range_nm/sigma_nm
y, w = interval(surface, 12)


def half_line(a4, start):
    def exponent(a):
        return a[0]*y+a[1]*y**2+a[2]*y**3+a4*y**4

    def error(a):
        p = normalised(exponent(a), w)
        return [np.sum(w*p*y), np.sum(w*p*y**2)-1, np.sum(w*p*y**3)]
    a = solve(error, start)
    return a, normalised(exponent(a), w), exponent(a)


a_cubic, cubic, e_cubic = half_line(0.0, [0, 0.5, 0.01])
a_quartic, quartic, e_quartic = half_line(0.01, a_cubic)
K_surface = np.sum(w*cubic*y**4)
K_quartic = np.sum(w*quartic*y**4)
J = np.sum(w*(quartic-cubic)*(e_cubic-e_quartic))
assert a_cubic[2] > 0 and J > 0 and K_quartic < K_surface < K
assert np.isclose(J, 0.01*(K_surface-K_quartic), rtol=1e-4, atol=1e-10)
print(f"Gaussian fraction above surface = {100*ndtr(surface):.3f} %")
print(f"half-line cubic: a3 = {a_cubic[2]:.5f}, threshold K* = {K_surface:.4f}")
print(f"half-line quartic with a4=0.01: K = {K_quartic:.4f}")

# Diffusion tested by direct convolution of the realisable mixture.
y = np.linspace(-16, 16, 3201)
step = y[1]-y[0]
mix = (0.8*np.exp(-y**2/(2*v1))/np.sqrt(v1)
       + 0.2*np.exp(-y**2/(2*v2))/np.sqrt(v2))/np.sqrt(2*np.pi)
vd = (diffusion_nm/sigma_nm)**2
kernel = np.exp(-y**2/(2*vd))/np.sqrt(2*np.pi*vd)
spread = np.convolve(mix, kernel)*step
y_spread = np.linspace(-32, 32, spread.size)
annealed = shape(y_spread, np.full(spread.size, step), spread)
assert abs(annealed[3]-(3+(K-3)/(1+vd)**2)) < 1e-6
assert annealed[3] > 3
print(f"diffusion spread sqrt(2Dt) = {diffusion_nm:.0f} nm")
print(f"after anneal: sigma={sigma_nm*np.sqrt(annealed[1]):.2f} nm, "
      f"K={annealed[3]:.4f}")
print("PASS")
```

It prints:

```
mean depth = 120 nm, sigma = 45 nm
dose = 1.0e+14 cm^-2, target kurtosis = 3.60
Gaussian peak = 8.865e+18 cm^-3
mixture: narrow sigma = 39.65 nm (weight 0.8)
mixture: broad sigma = 61.94 nm (weight 0.2)
mixture kurtosis by quadrature = 3.60000
entropy in y: Gaussian 1.41894, mixture 1.41430 nat
even quartic a2= -6.0, a4=1: K=1.06155, J=16.38180
even quartic a2= -2.0, a4=1: K=1.56136, J=0.99765
even quartic a2=  0.0, a4=1: K=2.18844, J=0.09271
even quartic a2=  2.0, a4=1: K=2.60037, J=0.01190
even quartic a2=  8.0, a4=1: K=2.92318, J=0.00028
even quartic a2= 20.0, a4=1: K=2.98554, J=0.00001
dual slope at Gaussian edge = 0.6012 (finite difference)
far bumps L=10 sigma: weight=6.001e-05, deficit=2.325e-03 nat
far bumps L=30 sigma: weight=7.407e-07, deficit=3.217e-04 nat
far bumps L=100 sigma: weight=6.000e-09, deficit=2.988e-05 nat
window +-450 nm: a4=-4.537e-03, wall mass*L^4=0.5326
  wall concentration = 4.040e+15 cm^-3
window +-900 nm: a4=-1.211e-03, wall mass*L^4=0.5849
  wall concentration = 7.383e+14 cm^-3
window +-1800 nm: a4=-3.093e-04, wall mass*L^4=0.5963
  wall concentration = 1.007e+14 cm^-3
skewness 0.20: bump 1434 nm past mean, ratio to (K+3)/s law=0.9660
  bump concentration = 4.059e+12 cm^-3
skewness 0.10: bump 2940 nm past mean, ratio to (K+3)/s law=0.9899
  bump concentration = 2.757e+11 cm^-3
skewness 0.05: bump 5922 nm past mean, ratio to (K+3)/s law=0.9969
  bump concentration = 1.747e+10 cm^-3
Gaussian fraction above surface = 0.383 %
half-line cubic: a3 = 0.01943, threshold K* = 2.7862
half-line quartic with a4=0.01: K = 2.6895
diffusion spread sqrt(2Dt) = 20 nm
after anneal: sigma=49.24 nm, K=3.4184
PASS
```
